\section*{Estimating the saturation velocity of silicon from phonon emission}

\section{How much band structure does the number need?}

A drift-diffusion simulation of a silicon device with strong fields needs a saturation velocity, the drift velocity that electrons approach in a strong field. Someone computing it from first principles must decide how much input to generate. Are the curvature of the conduction-band minimum and one phonon energy enough, or must the bands and the scattering be known well above the minimum? An estimate answers this if it comes with the size of its own errors.

The estimate balances heating by the field against emission of phonons of energy $E_p=63$ meV, roughly the top of the phonon spectrum of silicon. It gives about $2\times10^7$ cm/s in one line and $1.7\times10^7$ cm/s once phonon absorption and the spread of electron speeds are included. The measured value at room temperature is roughly $1\times10^7$ cm/s. The balance thus gives the right order of magnitude and leaves a factor near two to be explained.

Here $F$ is the magnitude of a steady, uniform field, $e>0$ is the elementary charge, and the drift velocity $v$ is counted positive along the force on the electron. The electrons are dilute enough for Pauli blocking to be ignored.

\section{The estimate on the back of an envelope}

Let $W_m$ be the effective rate at which collisions randomize the drift momentum $m_c v$, and $W_e$ the net rate of phonon emission per electron. In a steady state the force supplies the momentum that is lost, and the field power supplies the energy that is lost:
\begin{align}
eF &= m_c v\,W_m, \label{mom}\\
eFv &= E_p W_e. \label{en}
\end{align}
Dividing the second equation by the first gives $v=E_pW_e/(m_cvW_m)$, and multiplying by $v$ removes the field:
\begin{equation}
v^2=\frac{E_p}{m_c}\,\frac{W_e}{W_m}. \label{ratio}
\end{equation}
If every collision emits one phonon and sends the electron in a random direction, the crudest choice is $W_e=W_m$, so that $v=\sqrt{E_p/m_c}$.

The mass is the one that governs acceleration. A silicon valley is an ellipsoid with rough masses $m_l=0.92\,m_0$ along its axis and $m_t=0.19\,m_0$ across it. Averaging the inverse mass over the three axes gives
\begin{equation}
\frac{1}{m_c}=\frac13\left(\frac1{m_l}+\frac2{m_t}\right)
=\frac{1.087+10.526}{3\,m_0}=\frac{3.871}{m_0},
\end{equation}
or $m_c=0.258\,m_0$. The one-line estimate is then $2.07\times10^7$ cm/s.

A fixed rate could not produce saturation. With constant $W_m$, equation (\ref{mom}) makes $v$ proportional to $F$; the field power then grows as $F^2$, while a constant $W_e$ cannot carry away more. Saturation requires rates that grow in proportion to $F$. Heating provides this, because a faster electron has more final states to scatter into.

\subsection{Absorption from a warm lattice}

At lattice temperature $T$ a phonon mode has mean occupation $N=1/(e^x-1)$, with $x=E_p/k_BT$. Emission is proportional to $N+1$ and absorption to $N$. Both randomize direction, so momentum loss counts their sum, $2N+1$. Absorption returns energy, so energy loss counts their difference, $(N+1)-N=1$. Hence
\begin{equation}
\frac{W_e}{W_m}=\frac1{2N+1}=\frac{e^x-1}{e^x+1}=\tanh\frac{E_p}{2k_BT}.
\end{equation}
At 300 K, $N=0.096$ and $2N+1=1.192$. The estimate falls to $2.07/\sqrt{1.192}=1.90$, in units of $10^7$ cm/s.

\section{The controlled derivation}

The envelope argument treats all electrons alike, whereas the collision rate depends on energy. The following model keeps that dependence. The band is parabolic with mass $m_c$, scattering is isotropic, and its matrix element is constant, so each rate follows the density of final states, which grows as the square root of the final energy. For energies $E\gg E_p$ the shift by $E_p$ can be dropped, and the rates are
\begin{align}
\text{emission:}\quad & (N+1)\,W_0\sqrt{E/E_p},\\
\text{absorption:}\quad & N\,W_0\sqrt{E/E_p},\\
\text{elastic:}\quad & a\,W_0\sqrt{E/E_p}.
\end{align}
The constant $W_0$ measures the phonon coupling. The last line represents acoustic phonons, whose energy is neglected; $a$ is their strength relative to $W_0$. The total rate is $W_0S\sqrt{E/E_p}$, with $S=2N+1+a$.

An electron of speed $u=\sqrt{2E/m_c}$ has the mean free path
\begin{equation}
l=\frac{u}{W_0S\sqrt{E/E_p}}=\frac{1}{W_0S}\sqrt{\frac{2E_p}{m_c}}. \label{path}
\end{equation}
The energy has cancelled: in this model speed and collision rate grow together.

\subsection{Distribution in direction}

Write the distribution in momentum space as $f=f_0(E)+f_1(E)\cos\theta$, with $\theta$ measured from the force. Higher angular terms are neglected, which requires $f_1\ll f_0$. In the steady Boltzmann equation the force term acting on $f_0$ is
\begin{equation}
eF\frac{\partial f_0}{\partial p_z}=eF\,u\cos\theta\,\frac{df_0}{dE},
\end{equation}
because $\partial E/\partial p_z=u\cos\theta$. Isotropic collisions remove the $\cos\theta$ part at the rate $u/l$ and do not refill it. Balancing the two gives
\begin{equation}
eF\,u\,\frac{df_0}{dE}=-\frac{u}{l}f_1
\quad\Rightarrow\quad f_1=-eFl\,\frac{df_0}{dE}. \label{f1}
\end{equation}
Since $f_0$ falls with energy, $f_1$ is positive and the drift is along the force.

\subsection{Distribution in energy}

Count the electrons that cross the sphere of energy $E$ and radius $p$ in momentum space. The force moves every electron along $z$ at the rate $eF$, so the outward flow is
\begin{equation}
\int eF\cos\theta\,(f_0+f_1\cos\theta)\,p^2\,d\Omega=\frac{4\pi}{3}\,eF\,p^2f_1. \label{up}
\end{equation}
Emission carries inward the electrons lying within $E_p$ above the sphere, and absorption carries outward those within $E_p$ below it. When $f_0$ changes little over $E_p$, the net inward flow is $E_p$ times the density of electrons per unit energy times the difference of the two rates. The density is $(4\pi p^2/u)f_0$, because $dp/dE=1/u$. The difference of rates is $W_0\sqrt{E/E_p}=u/(lS)$. The inward flow is therefore
\begin{equation}
E_p\cdot\frac{4\pi p^2}{u}f_0\cdot\frac{u}{lS}=4\pi p^2\,\frac{E_p}{lS}\,f_0. \label{down}
\end{equation}
In a steady state (\ref{up}) equals (\ref{down}). Cancelling $4\pi p^2$, inserting (\ref{f1}) and multiplying by $l$ gives
\begin{equation}
-\frac{(eFl)^2}{3}\frac{df_0}{dE}=\frac{E_p}{S}f_0. \label{fp}
\end{equation}
The solution is a Maxwellian, $f_0\propto e^{-E/k_BT_e}$, with electron temperature
\begin{equation}
k_BT_e=\frac{(eFl)^2S}{3E_p}. \label{Te}
\end{equation}
The hot Maxwellian is thus a result of the model, obtained without collisions between electrons.

\subsection{Drift velocity}

For this $f_0$, equation (\ref{f1}) gives $f_1=(eFl/k_BT_e)f_0$. The velocity along the force is $u\cos\theta$, and the angular average of $\cos^2\theta$ is $1/3$, so
\begin{equation}
v=\frac{eFl}{3k_BT_e}\langle u\rangle,\qquad
\langle u\rangle=\sqrt{\frac{8k_BT_e}{\pi m_c}}. \label{drift}
\end{equation}
The mean speed follows from the Maxwellian with $b=m_c/(2k_BT_e)$:
\begin{equation}
\langle u\rangle=\frac{\int_0^\infty u^3e^{-bu^2}du}{\int_0^\infty u^2e^{-bu^2}du}
=\frac{1/(2b^2)}{\sqrt\pi/(4b^{3/2})}=\frac{2}{\sqrt{\pi b}}.
\end{equation}
Squaring (\ref{drift}) and then inserting (\ref{Te}) yields
\begin{align}
v^2&=\frac{(eFl)^2}{9(k_BT_e)^2}\,\frac{8k_BT_e}{\pi m_c}
=\frac{8(eFl)^2}{9\pi m_c\,k_BT_e},\\
v_{\rm sat}&=\sqrt{\frac{8E_p}{3\pi m_cS}}. \label{vsat}
\end{align}
The field and $W_0$ have dropped out; $a$, the ratio of two scattering strengths, remains.

Compared with the envelope result, the new factor in $v^2$ is $8/(3\pi)=0.85$. It equals $\langle u\rangle^2/\langle u^2\rangle$, since $\langle u^2\rangle=3k_BT_e/m_c$. It therefore measures the spread of electron speeds, which makes energy loss less effective relative to momentum loss. Without elastic scattering, $S=1.192$ at 300 K and
\begin{equation}
v_{\rm sat}=1.90\sqrt{0.849}\times10^7\ {\rm cm/s}=1.75\times10^7\ {\rm cm/s},
\end{equation}
or $1.75\times10^5$ m/s.

Putting the free-electron mass into (\ref{vsat}) would give $0.89\times10^7$ cm/s, close to the measured size. That agreement is a coincidence: the force accelerates a band electron with $m_c$, and no step of the derivation admits $m_0$.

\subsection{Limits and conditions}

For a cold lattice without elastic scattering, $S\to1$ and $v_{\rm sat}\to\sqrt{8E_p/(3\pi m_c)}$. For $k_BT\gg E_p$, again without elastic scattering, $2N+1\to2k_BT/E_p$ and
\begin{equation}
v_{\rm sat}\to E_p\sqrt{\frac{4}{3\pi m_ck_BT}},
\end{equation}
provided that the electrons are much hotter than the lattice, $T_e\gg T$. Strong elastic scattering, $a\gg 2N+1$, gives $v_{\rm sat}\propto a^{-1/2}$: it destroys drift without removing energy.

The derivation needs $(N+\tfrac12)E_p\ll k_BT_e$ and $f_1\ll f_0$. The first condition comes from the energy flow. Emission draws on electrons that lie on average $E_p/2$ above the sphere, and absorption on electrons $E_p/2$ below it. The slope of the Maxwellian therefore changes the difference of the two flows from $(N+1)-N=1$ to
\begin{equation}
(N+1)\left(1-\frac{E_p}{2k_BT_e}\right)-N\left(1+\frac{E_p}{2k_BT_e}\right)
=1-\frac{(N+\frac12)E_p}{k_BT_e}.
\end{equation}
The correction must be small; for $k_BT\gg E_p$ it equals $T/T_e$. For the second condition, (\ref{Te}) gives
\begin{equation}
\left(\frac{f_1}{f_0}\right)^2=\left(\frac{eFl}{k_BT_e}\right)^2=\frac{3E_p}{S\,k_BT_e}, \label{small}
\end{equation}
so both conditions are met together in a strong enough field.

\section{Silicon at 100 kV/cm}

Take $T=300$ K and the round coupling $W_0=1\times10^{13}$ s$^{-1}$, with no elastic scattering at first. Equation (\ref{path}) gives $l=24.6$ nm. At 100 kV/cm, or 0.01 V/nm, $eFl=0.246$ eV and
\begin{equation}
k_BT_e=\frac{(0.246)^2\times1.192}{3\times0.063}\ {\rm eV}=0.38\ {\rm eV}.
\end{equation}
The ratio $f_1/f_0$ is $0.246/0.381=0.65$, which is not small. The formula is therefore being used outside its controlled range, and its error has to be measured.

This was done by a Monte Carlo simulation of the same scattering model. Each electron accelerates freely for a random time and then scatters at random, with the energy shifts by $E_p$ and the emission threshold kept. Neither the expansion in angle nor the drift formula is used.

The limit itself was tested at 300 kV/cm in the parabolic model. The table compares velocities in $10^7$ cm/s.

\begin{center}
\begin{tabular}{lcc}
Case & simulation & formula\\
300 K & 1.736 & 1.748\\
600 K & 1.391 & 1.407\\
300 K, $a=0.4$ & 1.511 & 1.512
\end{tabular}
\end{center}

For the first case the mean energy was 5.24 eV, against the predicted $\tfrac32k_BT_e=5.14$ eV. The ratio $\langle E^2\rangle/\langle E\rangle^2$ was 1.68, against $5/3$ for a Maxwellian. Tripling the field from 100 to 300 kV/cm raised the collision rate by a factor of 3.02, as saturation demands. Energies of 5 eV lie far outside the range in which a silicon valley is parabolic; these runs test the mathematics of the limit.

At 100 kV/cm the parabolic simulation gives $1.69\times10^7$ cm/s, 4\% below the limiting value. At 50 kV/cm it gives $1.56\times10^7$ cm/s, 11\% below. The finite field thus explains little of the discrepancy with measurement.

\section{What the parabolic estimate leaves out}

\subsection{The band bends away from the parabola}

A better dispersion for silicon is the Kane form, $E(1+\alpha E)=p^2/(2m_c)$, with $\alpha$ roughly 0.5 eV$^{-1}$. Differentiating gives the speed
\begin{equation}
u=\frac{dE}{dp}=\frac{p}{m_c(1+2\alpha E)}.
\end{equation}
The density of states, proportional to $p^2/u$, grows as $p(1+2\alpha E)$, and so does the collision rate. Speed is divided by one factor $(1+2\alpha E)$ and the rate is multiplied by another, so the free path becomes $l/(1+2\alpha E)^2$, where $l$ is still the constant (\ref{path}). Equations (\ref{f1}) to (\ref{fp}) hold with this path in place of $l$, and
\begin{equation}
\frac{1}{f_0}\frac{df_0}{dE}=-\frac{(1+2\alpha E)^4}{k_BT_e},
\end{equation}
with $T_e$ still given by (\ref{Te}). Integrating from zero energy,
\begin{equation}
f_0\propto\exp\left[-\frac{(1+2\alpha E)^5-1}{10\,\alpha\,k_BT_e}\right]. \label{kane}
\end{equation}
The fourth power cuts off the hot tail: compared with electrons of the same energy in a parabolic band, energetic electrons move more slowly, gain less from the field and emit phonons faster.

Within this leading-order model there is no true plateau. In the extreme limit $\alpha E\gg1$, equation (\ref{kane}) gives typical energies growing as $T_e^{1/5}$, hence as $F^{2/5}$. The emission rate, proportional to $p(1+2\alpha E)$, then grows as $E^2\propto F^{4/5}$. Since $v=E_pW_e/(eF)$, the drift velocity falls slowly, as $F^{-1/5}$. The simulations below do not reach that limit. At 100 kV/cm equation (\ref{kane}) is a guide to the mechanism, because $f_1/f_0$ is again not small; the numbers come from simulation.

\subsection{Ellipsoidal valleys}

With scaled momenta $q_i=p_i/\sqrt{m_i}$ the energy is $|q|^2/2$, as for a sphere. Let $n_i$ be the components of the unit vector along the force. Both the rate of change of $q$ and the velocity along the force then involve the vector $b_i=n_i/\sqrt{m_i}$, so a parabolic valley responds through $\sum_in_i^2/m_i$. Along [111] each $n_i^2=1/3$, every valley has the inverse mass $1/m_c$, and (\ref{vsat}) applies unchanged. Along [100] the valleys respond and heat differently, which calls for simulation. There, each phonon collision was allowed to transfer the electron to any valley. This mixes the valleys more than silicon does: its strongest phonon near 63 meV links the two valleys on the same axis, and only the weaker processes change the axis.

\subsection{Sizes of the corrections}

All velocities here are simulated at 100 kV/cm and 300 K, in $10^7$ cm/s. The elastic strength is the round value $aW_0=4\times10^{12}$ s$^{-1}$.

\begin{center}
\begin{tabular}{lc}
Parabolic reference & 1.69\\
Elastic scattering added & 1.43\\
{[100]} valley anisotropy added & 1.65\\
Non-parabolic band added & 1.33\\
All three added & 1.08
\end{tabular}
\end{center}

Taken singly, and with these inputs, non-parabolicity is the largest correction, a reduction of 21\%; twice the elastic strength would make elastic scattering the larger one. Elastic scattering removes 15\% and anisotropy 2\%. The last figure holds for complete valley mixing; if only one phonon collision in five redraws the valley, electrons gather in the heavy valleys and the reduction is about 6\%. Together they remove 36\% and bring the model close to the measured size. The mean energy drops from 0.65 eV in the parabolic reference to 0.22 eV with all three.

The closeness to $1\times10^7$ cm/s should not be read as a prediction to 10\%, because the scattering strengths are round inputs. Their common scale matters moderately. The steady Boltzmann equation sets a force term proportional to $F$ against collisions proportional to $W_0$, so at fixed $a$ doubling all rates is equivalent to halving the field. The full simulation at 50 kV/cm gives $1.00\times10^7$ cm/s, which is therefore also the result at 100 kV/cm with doubled rates, 7\% lower.

\section{Comparison with real silicon}

The masses, $\alpha$ and $E_p$ are typical of silicon, and 100 kV/cm is a field met in transistors. The single phonon energy is less realistic, since softer phonons also scatter electrons. Replacing 63 meV by 50 meV throughout (\ref{vsat}) lowers its value from 1.75 to $1.47\times10^7$ cm/s. A working device is also warmer than 300 K: at 400 K, with 63 meV phonons, the formula gives $1.62\times10^7$ cm/s, a fall of 7\%. Acoustic scattering, left out of this value, also grows with temperature and makes the fall larger.

Other limits concern the use of a steady, dilute gas. At $10^{16}$ electrons per cm$^3$ the density is $4\times10^{-4}$ of the effective density of states at 300 K, so neglecting degeneracy is sound in lightly doped material; it is not justified in a heavily doped contact. In the full simulation a fraction $1\times10^{-5}$ of the electrons lies above 1.12 eV, roughly the gap and the least energy needed to create an electron--hole pair. This fraction is sensitive to the assumed scattering: with all rates halved it rises to somewhat under 1\%. Even then, impact ionization should hardly affect the average drift. The parabolic model puts 16\% there, a sign that it overheats the electrons.

Short channels break the assumption of a steady state. The field supplies the mean energy over a distance
\begin{equation}
\frac{\langle E\rangle}{eF}=\frac{0.222\ {\rm eV}}{0.01\ {\rm eV/nm}}=22\ {\rm nm}.
\end{equation}
This length depends on the assumed scattering: halving all rates nearly doubles the mean energy, and the length with it. The round rates used here are on the strong side for silicon, since they give a low-field mobility near 1050 cm$^2$/Vs against roughly 1400 measured; typical silicon couplings give a mean energy nearer 0.35 eV and a length nearer 35 nm. In a channel of comparable length an electron may leave before heating has raised its collision rate to the steady value. Its velocity can then exceed the saturated one, by an amount that this calculation does not give.

The opening question can now be answered for bulk, lightly doped silicon near 300 K and 100 kV/cm. The band-edge masses and one phonon energy suffice if a factor of two is acceptable. For an accuracy of 10 to 20\%, the bands are needed over the energies that the electrons occupy, almost all below 1.1 eV in the full simulation, together with the acoustic and softer phonons, since each of these corrections is as large as the accuracy sought. The main values used here are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough typical Si values)
phonon energy: 63.0 meV
lattice temperature: 300 K
field: 100 kV/cm
longitudinal mass: 0.92 m0
transverse mass: 0.19 m0
spontaneous rate W0: 1.0e+13 1/s
elastic strength: 4.0e+12 1/s
Kane alpha: 0.50 1/eV
ESTIMATE
conductivity mass: 0.2583 m0
phonon occupation N: 0.0958
2N+1: 1.1916
one-line balance sqrt(E_p/m_c): 2.071 1e7 cm/s
with phonon absorption: 1.897 1e7 cm/s
with Maxwellian average, v_sat: 1.748 1e7 cm/s
v_sat in SI: 1.748e+05 m/s
same formula, free mass (coincidence): 0.888 1e7 cm/s
free path, no elastic scattering: 24.6 nm
predicted kT_e at example field: 0.381 eV
HIGH-FIELD LIMIT TESTS (parabolic model, 300 kV/cm)
simulated v, 300 K: 1.736 1e7 cm/s
simulated v, 600 K: 1.391 1e7 cm/s
formula v, 600 K: 1.407 1e7 cm/s
simulated v with elastic scattering: 1.511 1e7 cm/s
formula v with elastic scattering: 1.512 1e7 cm/s
simulated mean energy: 5.236 eV
predicted mean energy: 5.142 eV
<E^2>/<E>^2 (Maxwellian 5/3): 1.682
scattering-rate ratio, 300 to 100 kV/cm: 3.020
SIMULATED EXAMPLE AND NEGLECTED EFFECTS
parabolic, 50 kV/cm: 1.561 1e7 cm/s
parabolic, 100 kV/cm: 1.686 1e7 cm/s
phonon power / field power: 0.9989
plus elastic scattering only: 1.433 1e7 cm/s
plus [100] valley anisotropy only: 1.649 1e7 cm/s
plus non-parabolicity only: 1.331 1e7 cm/s
all three, 50 kV/cm: 1.001 1e7 cm/s
all three, 100 kV/cm: 1.081 1e7 cm/s
formula v with 50 meV phonons: 1.470 1e7 cm/s
formula v at 400 K: 1.622 1e7 cm/s
mean energy, parabolic: 0.651 eV
mean energy, all three: 0.222 eV
fraction above 1.12 eV, parabolic: 1.64e-01
fraction above 1.12 eV, all three: 1.08e-05
heating length <E>/(eF), all three: 22.2 nm
electron density / N_c at 1e16 cm^-3: 3.6e-04
\end{verbatim}
